# Classical melting temperature of a Wigner crystal in GaAs

## Problem

Electrons of areal density $n=10^{15}\ \mathrm{m^{-2}}$ ($10^{11}\ \mathrm{cm^{-2}}$) lie in a thin GaAs layer. Treat them as point charges in a plane, with static relative permittivity $\varepsilon=12.9$ and a rigid, uniform neutralizing background. Define

$$
a=\frac{1}{\sqrt{\pi n}},\qquad
E_C=\frac{e^2}{4\pi\varepsilon_0\varepsilon a},\qquad
\Gamma=\frac{E_C}{k_BT}.
$$

The classical crystal is taken to melt at $\Gamma_m=130$.

1. Show that classical melting at fixed density is governed by $\Gamma$ alone, and find the melting temperature $T_m$.
2. Explain why $\Gamma_m$ is of order one hundred.
3. Decide whether the classical result applies to this layer at zero magnetic field and at $B=30$ T. Take the effective mass as $m=0.067$ electron masses.

## Solution

### 1. One coupling and one temperature

The radius $a$ is that of a disk holding one electron on average, since $\pi a^2n=1$. The energy $E_C$ is the Coulomb energy of two electrons a distance $a$ apart.

The classical Hamiltonian in a magnetic field is

$$
H=\sum_i\frac{|\mathbf p_i+e\mathbf A(\mathbf r_i)|^2}{2m}+U(\mathbf r_1,\ldots,\mathbf r_N),
$$

where $U$ contains the electron repulsion and the background. At fixed positions, replace $\mathbf p_i$ by $\mathbf p_i'=\mathbf p_i+e\mathbf A(\mathbf r_i)$. This is a shift, so its Jacobian is one and the vector potential disappears from the partition function. Each momentum component then gives $\sqrt{2\pi mk_BT}$, and

$$
Z=\frac{1}{N!}\left(\frac{2\pi mk_BT}{h^2}\right)^N
\int\prod_i d^2r_i\;e^{-U/k_BT}.
$$

The momentum factor does not depend on the configuration. Now set $\mathbf r_i=a\mathbf s_i$. Every Coulomb term scales as $1/a$, the background terms included, so $U=E_C\,u(\mathbf s_1,\ldots,\mathbf s_N)$ with $u$ dimensionless. The weight of a configuration becomes

$$
e^{-U/k_BT}=e^{-\Gamma u}.
$$

In the scaled coordinates the area per electron is $\pi$ whatever the density. Density, permittivity and temperature therefore enter the distribution of configurations through $\Gamma$ alone, and melting occurs at a fixed value $\Gamma_m$. Solving $E_C/(k_BT_m)=\Gamma_m$ and inserting $1/a=\sqrt{\pi n}$ gives

$$
k_BT_m=\frac{e^2\sqrt{\pi n}}{4\pi\varepsilon_0\varepsilon\,\Gamma_m}.
$$

For the layer, $a=1/\sqrt{\pi\times10^{15}}\ \mathrm m=17.84$ nm. With $e^2/(4\pi\varepsilon_0)\simeq1440$ meV nm,

$$
E_C=\frac{1440}{12.9\times17.84}\ \mathrm{meV}=6.26\ \mathrm{meV},
\qquad \frac{E_C}{k_B}=72.60\ \mathrm K,
$$

$$
T_m=\frac{72.60\ \mathrm K}{130}=0.56\ \mathrm K,
$$

or 0.048 meV as a thermal energy. The crystal melts when $k_BT$ is still below one percent of $E_C$. Part 2 traces the size of this ratio to the free energy of dislocations.

At fixed permittivity and $\Gamma_m$, four times the density doubles $T_m$. At fixed density, $T_m$ is inversely proportional to $\varepsilon$ and to $\Gamma_m$. The table holds density and permittivity fixed; its first row is derived in part 2.

| Melting coupling | $T_m$ (K) |
|---|---:|
| 78.7, unsoftened lattice | 0.92 |
| 120 | 0.61 |
| 130 | 0.56 |
| 140 | 0.52 |

### 2. Why the coupling is of order one hundred

A two-dimensional crystal loses its stiffness against shear when free dislocations appear. Their energy and entropy both grow as the logarithm of the system size, so comparing the two gives a temperature.

**Elastic energy.** Long-wavelength compression of a Coulomb crystal builds up net charge, which makes the crystal effectively incompressible on large scales. Only the shear modulus $\mu$ then matters. The displacement around a dislocation with Burgers vector $b$ along $x$ is

$$
u_x=\frac b{2\pi}\left(\theta+\frac{xy}{r^2}\right),\qquad
u_y=\frac b{2\pi}\frac{y^2}{r^2}.
$$

One turn around the origin raises $\theta$ by $2\pi$ and hence $u_x$ by $b$, as required. The strains $e_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$ are

$$
e_{xx}=\frac b{2\pi}\left(-\frac y{r^2}+\frac y{r^2}-\frac{2x^2y}{r^4}\right)
=-\frac b{2\pi}\frac{2x^2y}{r^4},
$$

$$
e_{yy}=\frac b{2\pi}\left(\frac{2y}{r^2}-\frac{2y^3}{r^4}\right)
=+\frac b{2\pi}\frac{2x^2y}{r^4},
$$

$$
e_{xy}=\frac b{4\pi}\left(\frac{2x}{r^2}-\frac{4xy^2}{r^4}\right)
=\frac b{2\pi}\frac{x(x^2-y^2)}{r^4}.
$$

The sum $e_{xx}+e_{yy}$ vanishes, so the field is incompressible. It must also balance forces, $\mu\nabla^2\mathbf u=\nabla p$, with some pressure $p$. Write $xy/r^2=\tfrac12\sin2\theta$ and $y^2/r^2=\tfrac12(1-\cos2\theta)$. Away from the core $\nabla^2\theta=0$, and $\nabla^2$ multiplies $\sin2\theta$ and $\cos2\theta$ by $-4/r^2$. Hence

$$
\nabla^2\mathbf u=\frac b{2\pi}\,\frac{2}{r^2}\,(-\sin2\theta,\ \cos2\theta)
=\frac b{2\pi}\nabla\left(\frac{2y}{r^2}\right),
$$

and $p=\mu by/(\pi r^2)$ balances the forces.

For shear the stress is $2\mu e_{ij}$, so the energy density is $\mu\sum_{ij}e_{ij}^2$, with

$$
\sum_{ij}e_{ij}^2=\frac{b^2}{4\pi^2}\,
\frac{2x^2\left[4x^2y^2+(x^2-y^2)^2\right]}{r^8}
=\frac{b^2}{4\pi^2}\frac{2x^2}{r^4},
$$

because the square bracket equals $(x^2+y^2)^2=r^4$. Put $x=r\cos\theta$ and integrate from the lattice constant $a_L$, where elasticity ceases to hold, to the system size $R$:

$$
E_d=\frac{\mu b^2}{4\pi^2}\int_{a_L}^{R}\frac{dr}{r}\int_0^{2\pi}2\cos^2\theta\,d\theta
=\frac{\mu b^2}{2\pi}\ln\frac R{a_L}.
$$

The core adds a finite energy, which does not affect the coefficient of the logarithm.

**Entropy.** The dislocation can sit at about $(R/a_L)^2$ places, so its entropy is $2k_B\ln(R/a_L)$. With the shortest Burgers vector, $b=a_L$, the free energy is

$$
F_d=\left(\frac{\mu a_L^2}{2\pi}-2k_BT\right)\ln\frac R{a_L}.
$$

It changes sign at $k_BT=\mu a_L^2/(4\pi)$. Above this temperature free dislocations proliferate.

**Number.** In a triangular lattice each electron occupies an area $\sqrt3a_L^2/2=1/n$, so $na_L^2=2/\sqrt3=1.1547$ and $a_L=33.98$ nm. To find $\mu$, shear the lattice by $x\to x+\gamma y$ at constant density. The energy per electron rises by $(\mu/n)\gamma^2/2$. A lattice sum for the sheared crystal gives $\mu/n=0.1383\,E_C$, and the stiffness of long transverse waves, calculated separately, agrees to these four digits. Then

$$
\frac1\Gamma=\frac{k_BT}{E_C}=\frac{0.1383\times1.1547}{4\pi}=0.01271,
\qquad \Gamma=78.7 .
$$

This uses the modulus of the motionless lattice. If thermal motion softens the crystal, melting moves to larger $\Gamma$. Should dislocation unbinding occur at $\Gamma=130$, the large-scale modulus there would have to be $78.7/130=0.605$ of its zero-temperature value. That is a requirement of the argument; the softened modulus has not been calculated here.

**Simulation.** Monte Carlo runs with 56 electrons in a periodic cell tested the range. Each began as a perfect crystal and lasted 1000 sweeps. Order was measured by

$$
S=\left|\frac1N\sum_i e^{i\mathbf G\cdot\mathbf r_i}\right|^2,
$$

averaged over three shortest reciprocal vectors $\mathbf G$, the second half of each run and three replicas. A perfect crystal has $S=1$.

| $\Gamma$ | Bragg order $S$ |
|---:|---:|
| 40 | 0.04 |
| 80 | 0.05 |
| 180 | 0.69 |
| 300 | 0.82 |

The order is lost at 80 and survives at 180, which is compatible with 130. The cell fits the lattice and the runs start ordered, so both favour the crystal. The runs do not locate the transition or determine its order. The value 130 remains an input.

### 3. When are the electrons classical?

**Zero field.** With two spin states $n=k_F^2/(2\pi)$, so the Fermi energy is $\hbar^2k_F^2/(2m)=\pi\hbar^2n/m$. It corresponds to 41.5 K, which is $41.5/0.5585=74$ times $T_m$. The electrons are degenerate, and the classical calculation does not describe them. The ratio $r_s$ of $a$ to the effective Bohr radius is only 1.75, so kinetic and Coulomb energies are comparable.

Dilution helps, because the Fermi temperature falls as $n$ and $T_m$ as $\sqrt n$. The two become equal when $n$ is reduced by $74.3^2\simeq5500$, to about $1.8\times10^{7}\ \mathrm{cm^{-2}}$, where $T_m$ is about 7.5 mK. This removes degeneracy only. Since $E_C/E_F=r_s$, that density has $r_s=130$, and a crystal is classical only if its phonon quanta are also small. An eigenvalue $\phi$ of the force-constant matrix, in units of $E_C/a^2$, gives $\hbar\omega/k_BT_m=\Gamma_m\sqrt{\phi/r_s}$, whose mean at $r_s=130$ is still about 9. The harmonic mean-square displacement of neighbours is then about three times the classical one. Bringing the excess down to 10 percent needs $r_s\approx5000$, or about $10^{4}\ \mathrm{cm^{-2}}$, where $T_m$ is about 0.2 mK.

**Strong field.** At 30 T the cyclotron energy for this constant mass is 51.8 meV, or 602 K. In real GaAs the nonparabolic band and the coupling to optical phonons, whose energy is about 36 meV, change this value. The excitation energy still far exceeds the thermal energy and is several times $E_C$ (for the constant mass $E_C$ is 0.12 of it), so at 0.56 K the electrons occupy mainly the lowest Landau level; the interaction mixes in higher levels weakly, as the finite-mass shift below shows for the crystal. Their kinetic energy is then a constant. The remaining coordinates are the guiding centres $\mathbf R_i=(X_i,Y_i)$, with one state per area $2\pi l^2$, where $l=\sqrt{\hbar/(eB)}=4.68$ nm. If the guiding centres behave classically and $l$ is small compared with $a_L$, then for one spin state

$$
Z\propto\frac1{N!}\int\prod_i\frac{d^2R_i}{2\pi l^2}\;e^{-U(\mathbf R_1,\ldots,\mathbf R_N)/k_BT}.
$$

This is the configuration integral of part 1 again, so the same $T_m$ follows. The condition is severe, however, because $X$ and $Y$ of one electron do not commute: $[X,Y]=il^2$, up to a sign set by the field direction.

For small vibrations, a mode of wavevector $\mathbf q$ has a $2\times2$ force-constant matrix $\Phi(\mathbf q)$. Along its principal axes

$$
H=\tfrac12(\alpha X^2+\beta Y^2),\qquad \alpha\beta=\det\Phi .
$$

From $i\hbar\dot X=[X,H]=\tfrac12\beta[X,Y^2]=i\beta l^2Y$, and likewise for $Y$,

$$
\dot X=\frac{\beta l^2}{\hbar}Y,\qquad \dot Y=-\frac{\alpha l^2}{\hbar}X,
\qquad\text{so}\qquad \hbar\omega=l^2\sqrt{\det\Phi}.
$$

This slow circulation of the guiding centres is the magnetophonon. The filling factor is $\nu=nh/(eB)$, and

$$
\frac{l^2}{a^2}=\frac{\hbar}{eB}\,\pi n=\frac{nh}{2eB}=\frac\nu2 .
$$

With $\Phi$ measured in $E_C/a^2$, therefore, $\hbar\omega=(\nu/2)E_C\sqrt{\det\Phi}$. At 30 T, $\nu=0.138$. The average of $\sqrt{\det\Phi}$ over the Brillouin zone is 0.565, so the mean quantum is

$$
\frac{\langle\hbar\omega\rangle}{k_B}=\frac{0.1379}{2}\times0.5648\times72.60\ \mathrm K=2.83\ \mathrm K.
$$

This is five times $T_m$. Emptying the higher Landau levels has not made the guiding centres classical.

**Size of the quantum motion.** The mode is a harmonic oscillator with mean energy $(\hbar\omega/2)\coth x$, where $x=\hbar\omega/(2k_BT)$. Half of it belongs to each quadratic term, so $\tfrac12\alpha\langle X^2\rangle=(\hbar\omega/4)\coth x$ and

$$
\langle X^2\rangle=\frac{\hbar\omega}{2\alpha}\coth x=\frac{k_BT}{\alpha}\,x\coth x .
$$

The classical result is $k_BT/\alpha$; quantum mechanics multiplies it by $x\coth x$, and the same holds for $Y$. To compare whole crystals, use the relative displacement of two neighbours, separated by the lattice vector $\mathbf a_1$:

$$
\langle|\mathbf u_1-\mathbf u_2|^2\rangle
=\left\langle2(1-\cos\mathbf q\cdot\mathbf a_1)\,k_BT\,\mathrm{tr}\,\Phi^{-1}(\mathbf q)\;x\coth x\right\rangle_{\mathbf q}.
$$

The factor $1-\cos\mathbf q\cdot\mathbf a_1$ removes the long waves that move both neighbours together. At $T=0.56$ K and 30 T, the root-mean-square value in this harmonic model is $0.151\,a_L$ classically and $0.237\,a_L$ with quantum guiding centres. Zero-point motion alone gives $0.232\,a_L$, so cooling hardly reduces it. The mean square is 2.46 times the classical one.

For small $x$, $x\coth x\simeq1+x^2/3$. Since $x\propto\nu$ at fixed $\Gamma$, the quantum excess of the guiding-centre motion falls as $\nu^2$ in this limit. At $\Gamma=130$ it reaches 10 percent of the classical mean square at $\nu=0.030$. There are two ways to get there:

- At fixed density, the field must rise to 137 T.
- At a fixed field of 30 T, the density must fall by the factor $0.0301/0.1379=0.218$, to about $2.2\times10^{10}\ \mathrm{cm^{-2}}$. The classical melting temperature is then $0.5585\sqrt{0.218}=0.26$ K.

**Smaller corrections at 30 T.** In the lowest Landau level the cyclotron motion spreads each electron about its guiding centre with variance $l^2/2$ per direction. The separation of two electrons has variance $l^2$ per direction, so to leading order $V=1/r$ becomes $V+\tfrac12l^2\nabla^2V$. As $\nabla^2(1/r)=1/r^3$ in the plane, the energy of a neighbour pair rises by the fraction $l^2/(2a_L^2)$. The full Gaussian average gives $+0.99$ percent.

Finite thickness acts the other way. If two electrons differ in height by $d$, then $1/\sqrt{r^2+d^2}\simeq(1/r)(1-d^2/2r^2)$. With height variance $\sigma^2$ for each electron, $\langle d^2\rangle=2\sigma^2$, and the fractional change is $-\sigma^2/a_L^2$. For the lowest state of a hard-walled well 20 nm wide, averaging the unexpanded interaction gives $-1.08$ percent. The near cancellation belongs to these lengths. Both figures are changes of a pair energy, not of $T_m$, which depends on how the interaction varies with distance. Force constants change more: a correction proportional to $1/r^3$ alters the radial curvature of $1/r$ by six times its fraction of the energy. The shear modulus, which sets the temperature in part 2, rises by about 9 percent from the smearing alone, falls by about 8 percent from the thickness alone, and falls by about 1.5 percent with both.

The finite mass shifts the harmonic magnetophonon frequencies by at most 0.79 percent over the sampled wavevectors, relative to the lowest-level formula. This shift and the pair-energy changes are small. As a displacement, however, the cyclotron spread is not: it adds $2l^2=0.038\,a_L^2$ to the mean-square separation of two neighbours, slightly more than the quantum excess of the guiding centres, $0.033\,a_L^2$. In the lowest Landau level this spread is the same in crystal and liquid, so it affects melting only through the smeared interaction.

### Comparison with a real layer

The permittivity, mass and well width are rough typical values for GaAs quantum wells, and $10^{11}\ \mathrm{cm^{-2}}$ is an ordinary density for clean samples. A field of 30 T is high but available in specialized static magnets; 137 T is far beyond them. Clean GaAs layers at low filling do show insulating behaviour below roughly 1 K that has been attributed to a pinned electron crystal. This does not test the classical formula, because quantum motion and disorder both matter there. The assumption that fails most clearly is the classical treatment of the guiding centres, which at 30 T underestimates the mean-square relative displacement of neighbouring centres by a factor of about 2.5 in the harmonic model. The harmonic calculation does not say how far this shifts the melting temperature, or in which direction. One cannot simply demand the harmonic classical value at melting, $0.151\,a_L$, because at 30 T zero-point motion exceeds it at any temperature; that rule would forbid the crystal at this field altogether, and nothing here justifies carrying it over to quantum motion. Disorder, screening by nearby gates and competition with quantum Hall liquids are also left out. The value 0.56 K is thus the low-filling classical reference for this density, not a predicted transition temperature at 30 T. The numerical output lists the values used.

## Computed values

```
Density: 1.00e+11 cm^-2
Relative permittivity (rough): 12.9
Effective mass (rough): 0.067 electron masses
Melting coupling, input: 130
Disk radius a: 17.84 nm
Lattice constant: 33.98 nm
Coulomb energy E_C: 6.257 meV
E_C / k_B: 72.60 K
Classical melting temperature: 0.5585 K
Thermal energy at melting: 0.0481 meV
Melting temperature for coupling 120: 0.605 K
Melting temperature for coupling 140: 0.519 K
Lattice energy per electron: -1.1060 E_C
Shear modulus / density, strained lattice: 0.13827 E_C
Shear modulus / density, phonons: 0.13827 E_C
Bare dislocation melting coupling: 78.7
Bare dislocation melting temperature: 0.922 K
Modulus ratio needed for coupling 130: 0.605
Monte Carlo electrons: 56, sweeps: 1000, replicas: 3
Bragg order (1 = perfect) at coupling 40: 0.038
Bragg order (1 = perfect) at coupling 80: 0.052
Bragg order (1 = perfect) at coupling 180: 0.686
Bragg order (1 = perfect) at coupling 300: 0.817
Zero-field Fermi temperature: 41.5 K
Zero-field r_s: 1.75
Magnetic field: 30 T
Filling factor: 0.1379
Magnetic length: 4.684 nm
Cyclotron energy: 51.84 meV
Cyclotron energy / k_B: 602 K
Largest finite-mass phonon shift: 0.79 percent
Zone mean of sqrt(det Phi): 0.5648 E_C/a^2
Mean magnetophonon energy / k_B: 2.83 K
Mean magnetophonon energy / k_B T_m: 5.06
Harmonic rms neighbour displacement / lattice constant, T_m:
  classical: 0.151
  quantum guiding centres: 0.237
  zero-point only (T = 0): 0.232
Quantum/classical mean square: 2.46
Filling for 10 percent quantum excess: 0.0301
Field for 10 percent quantum excess: 137 T
Pair-energy change, orbital smearing: +0.99 percent
Well width (rough): 20 nm
Pair-energy change, thickness: -1.08 percent
```
